# Conwell-Weisskopf formula for ionized-impurity scattering

## Premises and conventions

Electrons of charge $-e$ move in one spherical parabolic band with effective mass $m$ and two spin states. Their energy, measured from the band edge, is $E=\hbar^2k^2/2m=mv^2/2$, with velocity $\mathbf v=\hbar\mathbf k/m$. SI units are used, and $\epsilon=\epsilon_r\epsilon_0$ is the static permittivity of the crystal. The electric field is written $\mathbf F$, so that $E$ denotes energy throughout.

The crystal contains ionized impurities of charge $+Ze$ or $-Ze$, with $Z>0$. Their total density is $N$, both signs counted together. The derivation rests on five premises.

1. The impurities are fixed, randomly placed and scatter independently. Each collision is elastic.
2. Within its range of action, an impurity acts on the electron through the bare Coulomb potential in the medium of permittivity $\epsilon$.
3. The range of action is half the mean impurity separation: a collision with an impact parameter larger than
$$b_m=\tfrac12 N^{-1/3}$$
counts as no deflection.
4. The electrons are nondegenerate, so that the equilibrium distribution is $f_0\propto e^{-E/k_BT}$.
5. The field is weak enough for a response linear in $\mathbf F$, and impurity scattering is the sole scattering process considered.

## From the Boltzmann equation to a relaxation time

In a uniform steady state, $\hbar\,d\mathbf k/dt=-e\mathbf F$ turns the Boltzmann equation into
$$-\frac{e}{\hbar}\,\mathbf F\cdot\nabla_{\mathbf k}f=\left(\frac{\partial f}{\partial t}\right)_{\rm coll}.$$
Write $f=f_0+f_1$, with $f_1$ linear in the field. Since $\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial E$, the left side is, to first order,
$$-e\,\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E}.$$

Let $\sigma(\theta)$ be the differential cross section of one impurity for deflection through the angle $\theta$. It depends on the energy and on the angle between $\mathbf k$ and $\mathbf k'$, so the rates of $\mathbf k\to\mathbf k'$ and $\mathbf k'\to\mathbf k$ are equal. The occupation factors then combine to
$$f(\mathbf k')[1-f(\mathbf k)]-f(\mathbf k)[1-f(\mathbf k')]=f(\mathbf k')-f(\mathbf k).$$
Because $|\mathbf k'|=|\mathbf k|$, the part $f_0$ cancels, and
$$\left(\frac{\partial f}{\partial t}\right)_{\rm coll}=Nv\int d\Omega'\,\sigma(\theta)\,[f_1(\mathbf k')-f_1(\mathbf k)].$$

Try $f_1=g(E)\,\mathbf F\cdot\mathbf v$. The final velocity $\mathbf v'$ has the component $v\cos\theta$ along $\mathbf v$. Its perpendicular component averages to zero over the azimuth. Hence
$$\int d\Omega'\,\sigma(\theta)\,\mathbf v'=\mathbf v\int d\Omega'\,\sigma(\theta)\cos\theta ,$$
and the collision term becomes $-f_1/\tau$, with
$$\frac1\tau=Nv\,\sigma_m,\qquad \sigma_m=\int d\Omega\,(1-\cos\theta)\,\sigma(\theta).$$
Equating the two sides of the Boltzmann equation gives
$$f_1=e\tau\,\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E},$$
which has the assumed form. What remains is to find the momentum-transfer cross section $\sigma_m$ and to average over energy.

## Deflection by one impurity

Let the Coulomb force have magnitude $C/r^2$, with $C=Ze^2/4\pi\epsilon$. An electron approaches with speed $v$ and impact parameter $b$. Energy conservation makes the final speed equal to $v$, so the magnitude of the momentum change is
$$|\Delta\mathbf p|=2mv\sin\frac\theta2 .$$

The momentum change lies along the symmetry axis of the orbit, the line from the impurity to the point of closest approach. Let $\phi$ be the polar angle measured from this axis. Conservation of angular momentum gives $r^2|\dot\phi|=vb$. Integrating the force component along the axis over time therefore gives
$$|\Delta\mathbf p|=\left|\int\frac{C}{r^2}\cos\phi\,dt\right|=\frac{C}{vb}\left|\int_{-\phi_\infty}^{\phi_\infty}\cos\phi\,d\phi\right|=\frac{2C}{vb}\sin\phi_\infty .$$

For repulsion $\phi_\infty=(\pi-\theta)/2$, and for attraction $\phi_\infty=(\pi+\theta)/2$. In both cases $\sin\phi_\infty=\cos(\theta/2)$. Equating the two expressions for $|\Delta\mathbf p|$ yields
$$\tan\frac\theta2=\frac{C}{mv^2b}=\frac{b_0}{b},\qquad b_0=\frac{C}{2E}=\frac{Ze^2}{8\pi\epsilon E}.$$
The deflection angle is the same for donors and acceptors of equal $Z$. Their densities therefore add in $N$, even though their charges may compensate.

The cross section follows from $\sigma\,2\pi\sin\theta\,d\theta=2\pi b\,|db|$ with $b=b_0\cot(\theta/2)$:
$$\sigma(\theta)=\frac{b}{\sin\theta}\left|\frac{db}{d\theta}\right|=\frac{b_0^2}{4\sin^4(\theta/2)} .$$
This is the Rutherford cross section. Nonrelativistic quantum scattering by a bare Coulomb potential gives the same function of angle. In a quantum treatment, premise 3 is thus a prescription for the smallest angle retained,
$$\tan\frac{\theta_m}{2}=\frac{b_0}{b_m},$$
and the subsequent formulas are unchanged.

## Momentum-transfer cross section with the cutoff

From the relation between angle and impact parameter,
$$1-\cos\theta=2\sin^2\frac\theta2=\frac{2b_0^2}{b^2+b_0^2}.$$
Summing over impact parameters up to $b_m$ gives
$$\sigma_m=2\pi\int_0^{b_m}\frac{2b_0^2}{b^2+b_0^2}\,b\,db
=2\pi b_0^2\ln\!\left(1+\frac{b_m^2}{b_0^2}\right).$$
Without a cutoff, $b_m\to\infty$, this expression diverges logarithmically. Premise 3 makes it finite.

Insert $b_m=N^{-1/3}/2$ and $b_0=Ze^2/8\pi\epsilon E$:
$$\frac{b_m}{b_0}=\frac{4\pi\epsilon E}{Ze^2N^{1/3}}.$$
The logarithm is accordingly
$$L(E)=\ln\!\left[1+\left(\frac{4\pi\epsilon E}{Ze^2N^{1/3}}\right)^2\right].$$

Now use $v=\sqrt{2E/m}$ in $1/\tau=Nv\sigma_m$:
$$\frac1\tau=N\sqrt{\frac{2E}{m}}\;2\pi\left(\frac{Ze^2}{8\pi\epsilon E}\right)^2L(E)
=\frac{NZ^2e^4L(E)}{16\pi\sqrt{2m}\,\epsilon^2E^{3/2}} .$$
The relaxation time is
$$\tau(E)=\frac{16\pi\sqrt{2m}\,\epsilon^2E^{3/2}}{NZ^2e^4L(E)} .$$

## The prefactor in the Brooks-Herring formula

The same prefactor results when the bare potential and its cutoff are replaced by a screened potential energy of magnitude $(C/r)e^{-r/\lambda}$, treated in the first Born approximation. For momentum transfer $\hbar q$, with $q=2k\sin(\theta/2)$, the Born cross section is
$$\sigma(\theta)=\left(\frac{2mC}{\hbar^2}\right)^2\frac{1}{(q^2+\lambda^{-2})^2}.$$
Set $s=\sin^2(\theta/2)$ and $\beta=2k\lambda$. Since $2mC/(4\hbar^2k^2)=C/4E=b_0/2$,
$$\sigma(\theta)=\frac{b_0^2}{4(s+\beta^{-2})^2}.$$
With $1-\cos\theta=2s$ and $\sin\theta\,d\theta=2\,ds$, the momentum-transfer cross section is
$$\sigma_m=2\pi b_0^2\int_0^1\frac{s\,ds}{(s+\beta^{-2})^2}
=2\pi b_0^2\left[\ln(1+\beta^2)-\frac{\beta^2}{1+\beta^2}\right].$$
The factor $2\pi b_0^2$ is common to both treatments. The Brooks-Herring relaxation time is thus the expression for $\tau(E)$ above with $L(E)$ replaced by the square bracket.

## Mobility of the nondegenerate electrons

Take $\mathbf F$ along $z$. The equilibrium part $f_0$ carries no current, so the drift velocity is
$$\langle v_z\rangle=\frac{\int v_zf_1\,d^3k}{\int f_0\,d^3k}
=eF\,\frac{\int\tau v_z^2\,(\partial f_0/\partial E)\,d^3k}{\int f_0\,d^3k}.$$
Three facts reduce this to an energy integral. The angular average of $v_z^2$ is $v^2/3=2E/3m$. The volume element, integrated over angles, is proportional to $E^{1/2}dE$. For the nondegenerate distribution, $\partial f_0/\partial E=-f_0/k_BT$.

With $x=E/k_BT$ and $\int_0^\infty x^{1/2}e^{-x}dx=\sqrt\pi/2$, the mobility $\mu=|\langle v_z\rangle|/F$ is
$$\mu=\frac em\,\frac{4}{3\sqrt\pi}\int_0^\infty\tau(xk_BT)\,x^{3/2}e^{-x}\,dx .$$

Apart from the logarithm, $\tau$ is proportional to $x^{3/2}$. Substitution gives
$$\mu=\frac em\,\frac{4}{3\sqrt\pi}\,
\frac{16\pi\sqrt{2m}\,\epsilon^2(k_BT)^{3/2}}{NZ^2e^4}
\int_0^\infty\frac{x^3e^{-x}}{L(xk_BT)}\,dx .$$
This expression contains no approximation beyond the premises.

A closed form follows from one further step. The weight $x^3e^{-x}$ has the derivative $x^2(3-x)e^{-x}$, so its maximum lies at $x=3$. Replace $L(E)$ by its value at that point, $E=3k_BT$, and take it outside the integral. The remaining integral is
$$\int_0^\infty x^3e^{-x}\,dx=3!=6 .$$
The numerical factors combine as
$$\frac{4}{3\sqrt\pi}\cdot6\cdot16\pi\sqrt2=2^7\sqrt{2\pi},$$
and the Conwell-Weisskopf mobility is
$$\boxed{\;\mu_{\rm CW}=\frac{2^7\sqrt{2\pi}\,\epsilon^2(k_BT)^{3/2}}
{NZ^2e^3m^{1/2}\,\ln\!\left[1+\left(\dfrac{12\pi\epsilon k_BT}{Ze^2N^{1/3}}\right)^2\right]}\;}$$

## Dependence on temperature and impurity density

Let $y=(12\pi\epsilon k_BT/Ze^2N^{1/3})^2$. At fixed $N$, $\epsilon$ and $m$, $y$ is proportional to $T^2$. Differentiating the logarithm of the mobility gives
$$\frac{d\ln\mu_{\rm CW}}{d\ln T}=\frac32-\frac{2y}{(1+y)\ln(1+y)} .$$
The local temperature exponent is therefore smaller than $3/2$ and approaches $3/2$ for $y\to\infty$.

At fixed $T$, $y$ is proportional to $N^{-2/3}$, which gives
$$\frac{d\ln\mu_{\rm CW}}{d\ln N}=-1+\frac{2y}{3(1+y)\ln(1+y)} .$$
For $y>0$, $\ln(1+y)>y/(1+y)$, because both sides vanish at $y=0$ and the left side has the larger derivative. The exponent thus lies between $-1$ and $-1/3$: the mobility falls as the impurity density rises, but more slowly than $1/N$.

## Illustration: strongly compensated n-type germanium

Consider a model of n-type Ge at 77 K with an assumed donor density of 5.1 × 10¹⁵ cm⁻³ and an assumed acceptor density of 4.9 × 10¹⁵ cm⁻³. All impurities are taken as singly ionized, so $Z=1$, and holes are left out. Charge neutrality then gives the electron density
$$n=N_D-N_A,$$
which equals 2.00 × 10¹⁴ cm⁻³, while the density of scattering centres is
$$N=N_D+N_A,$$
which equals 1.00 × 10¹⁶ cm⁻³. There are 50.0 charged centres for each electron.

The compiled static dielectric constant of Ge is $\epsilon_r=$ 16.2 (300 K; Ioffe Institute), and the model assumes the same value at 77 K. The effective mass is an assumed isotropic $m=$ 0.2 $m_e$, where $m_e$ is the free-electron mass.

**Consistency with the premises.** The occupation of the band edge in the nondegenerate limit is $n\Lambda^3/2$, where $\Lambda=h/\sqrt{2\pi mk_BT}$. Its value is 6.85 × 10⁻⁴, which is much smaller than one, as premise 4 requires. The cutoff is $b_m=$ 23.2 nm. The Debye length of the nondegenerate electrons,
$$\lambda_D=\sqrt{\frac{\epsilon k_BT}{ne^2}},$$
is 172 nm. In linear Debye screening, the electrons would multiply the Coulomb potential at $r=b_m$ by $e^{-b_m/\lambda_D}=$ 0.874. The small electron density left by compensation thus makes the Debye length more than five times the cutoff.

**Scattering at the representative energy.** At $E=3k_BT$ the length $b_0$ is 2.23 nm, and the quantities that enter the formula are as follows.

| Quantity | Value |
|---|---|
| $b_m/b_0$ | 10.4 |
| smallest retained angle $\theta_m$, in degrees | 11.0 |
| $L(3k_BT)$ | 4.69 |
| $\tau(3k_BT)$, in ps | 3.64 |

**Mobility.** The boxed formula gives
$$\mu_{\rm CW}=\frac{2^7\sqrt{2\pi}\,\epsilon^2(k_BT)^{3/2}}{Ne^3m^{1/2}L(3k_BT)},$$
with the value 2.78 × 10⁴ cm²/(V s).

Keeping the energy dependence of the logarithm and evaluating the integral over $x$ numerically gives 2.76 × 10⁴ cm²/(V s). The ratio of this value to the closed form is 0.994, so evaluating the logarithm at $3k_BT$ changes the mobility of this model by less than two percent. The local temperature exponent at fixed impurity density is 1.08, smaller than $3/2$ because the logarithm grows with temperature.